# Why the three fluorite X2- amplitudes alone cannot induce polarization: test program

```python
# RESULT UNDER TEST: in fluorite HfO2 the three X2- oxygen amplitudes Q_x, Q_y, Q_z
# are all unchanged by the twofold rotations about x, y, z through a hafnium ion,
# so they cannot force a polarization P. An extra antipolar amplitude A
# (u_y = A sin(2 pi x/a)) or an imposed shear can do so.
# Road 1: enumerate space-group operations on the atoms of the 12-atom cubic cell.
# Road 2: relax a rigid-ion crystal (Ewald + exponential Hf-O repulsion).
# Units: angstrom, eV, elementary charge; P is printed in uC/cm2.
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import null_space
from scipy.special import erfc

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
TO_UC = const.e * 1e20 * 100                               # e/angstrom^2 to uC/cm2
KB = const.k / const.e
a = 5.1
charge_hf = 2.4
rho = 0.30
Q0 = np.array([0.08, 0.06, 0.04])
A0 = 0.05
shear0 = 0.005          # tensor component eta_yz
born_rough = 5.0        # rough Born charge of Hf
breakdown_rough = 5.0   # rough breakdown field, MV/cm
temperature = 300.0
cube_edge = 100.0       # 10 nm in angstrom

# Sites in units of a/4
centring = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
sites = np.array(centring + list(itertools.product((1, 3), repeat=3)))
is_o = np.array([False] * 4 + [True] * 8)
charges = np.where(is_o, -charge_hf / 2, charge_hf)
s = np.rint(np.sin(np.pi * sites / 2)) * is_o[:, None]
mode = np.zeros((3, 12, 3))
breathing = np.zeros((3, 12, 3))
for k in range(3):
    mode[k, :, k] = s[:, (k + 1) % 3] * s[:, (k + 2) % 3]
    breathing[k, :, k] = s[:, k]
anti = np.zeros((12, 3))
anti[:, 1] = s[:, 0]

# ---------- Road 1: symmetry operations acting on atoms ----------
index = {tuple(p): i for i, p in enumerate(sites)}
operations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.zeros((3, 3), int)
        for row in range(3):
            R[row, perm[row]] = signs[row]
        for t in centring:
            image = [index[tuple((R @ p + np.array(t)) % 4)] for p in sites]
            operations.append((R, t, np.array(image)))


def stabilizer(u):
    kept = []
    for R, t, image in operations:
        moved = np.zeros_like(u)
        moved[image] = u @ R.T
        if np.allclose(moved, u, atol=1e-12):
            kept.append((R, t, image))
    return kept


def polar_projector(group):
    return sum(R for R, t, image in group) / len(group)


def has_inversion(group):
    return any(np.array_equal(R, -np.eye(3, dtype=int)) for R, t, im in group)


def pattern(Q, A=0.0):
    return np.tensordot(np.asarray(Q, float), mode, 1) + A * anti


groups = {}
for name, Q in [("one Q", (0, 0, .1)), ("two unequal Q", (.08, .06, 0)),
                ("three equal Q", (.1, .1, .1)), ("three unequal Q", Q0)]:
    groups[name] = stabilizer(pattern(Q))
    assert np.allclose(polar_projector(groups[name]), 0)
kernel = groups["three unequal Q"]
found = {(tuple(np.diag(R)), t) for R, t, im in kernel}
wanted = {(d, (0, 0, 0)) for d in
          [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]}
assert len(operations) == 192 and found == wanted and len(kernel) == 4
# The action on the amplitudes, obtained by projection of moved atoms
actions = set()
for R, t, image in operations:
    columns = []
    for k in range(3):
        moved = np.zeros((12, 3))
        moved[image] = mode[k] @ R.T
        columns.append([int(round(np.sum(moved * m) / 8)) for m in mode])
    actions.add(tuple(np.array(columns).ravel()))
assert len(actions) == 48
assert has_inversion(groups["two unequal Q"]) and not has_inversion(kernel)
assert not has_inversion(groups["three equal Q"])
invariant_dim = sum(np.trace(R) * np.sum(im == np.arange(12))
                    for R, t, im in kernel) / len(kernel)
assert invariant_dim == 6
for B in breathing:
    assert len(stabilizer(pattern(Q0) + 0.03 * B)) == 4
group_A = stabilizer(pattern(Q0, A0))
assert np.allclose(polar_projector(group_A), np.diag([0, 0, 1]))

# ---------- Road 2: energy and forces of the ionic crystal ----------
images = np.array(list(itertools.product(range(-2, 3), repeat=3)))
waves = np.array([n for n in itertools.product(range(-5, 6), repeat=3)
                  if 0 < np.dot(n, n) <= 27])
bond = is_o[:, None] != is_o[None, :]


def energy_forces(cell, pos, strength, kappa=0.5):
    volume = abs(np.linalg.det(cell))
    d = (pos[:, None] - pos[None])[:, :, None] + images @ cell
    r = np.sqrt(np.sum(d * d, axis=-1))
    r[r < 1e-8] = 1e8
    qq = COULOMB * np.outer(charges, charges)[:, :, None]
    screened = erfc(kappa * r) / r
    gauss = 2 * kappa / np.sqrt(np.pi) * np.exp(-(kappa * r) ** 2)
    repulsion = strength * bond[:, :, None] * np.exp(-r / rho)
    energy = 0.5 * np.sum(qq * screened + repulsion)
    radial = (qq * (screened + gauss) / r + repulsion / rho) / r
    force = np.einsum("ijn,ijnk->ik", radial, d)
    G = 2 * np.pi * waves @ np.linalg.inv(cell).T
    G2 = np.sum(G * G, axis=1)
    weight = np.exp(-G2 / (4 * kappa ** 2)) / G2
    phase = np.exp(1j * pos @ G.T)
    S = charges @ phase
    energy += 2 * np.pi * COULOMB / volume * np.sum(weight * abs(S) ** 2)
    energy -= COULOMB * kappa / np.sqrt(np.pi) * np.sum(charges ** 2)
    force += (4 * np.pi * COULOMB / volume * charges[:, None]
              * ((phase * S.conj()).imag * weight @ G))
    return energy, force


def cubic_energy(edge, strength):
    return energy_forces(edge * np.eye(3), sites * edge / 4, strength)[0]


h = 1e-3
slope0 = (cubic_energy(a + h, 0) - cubic_energy(a - h, 0)) / (2 * h)
slope1 = (cubic_energy(a + h, 1) - cubic_energy(a - h, 1)) / (2 * h)
strength = -slope0 / (slope1 - slope0)
cubic = a * np.eye(3)
reference = sites * a / 4
rng = np.random.default_rng(7)
trial = reference + 0.05 * rng.normal(size=(12, 3))
e1, f1 = energy_forces(cubic, trial, strength, 0.45)
e2, f2 = energy_forces(cubic, trial, strength, 0.55)
assert abs(e1 - e2) < 1e-7 and np.max(abs(f1 - f2)) < 1e-7
direction = rng.normal(size=(12, 3))
step = 1e-4
numeric = (energy_forces(cubic, trial + step * direction, strength)[0]
           - energy_forces(cubic, trial - step * direction, strength)[0]) / (2 * step)
assert abs(numeric + np.sum(f1 * direction)) < 1e-4


def relax(Q, A=None, shear=0.0, kick=0.0):
    """Hold Q (and A if given), relax all other ionic coordinates."""
    strain = np.eye(3)
    strain[1, 2] = strain[2, 1] = shear
    cell = a * strain
    ref = sites / 4 @ cell
    pins = [m.ravel() for m in mode]
    pins += [np.tile(e, 12) for e in np.eye(3)]
    if A is not None:
        pins.append(anti.ravel())
    free = null_space(np.array(pins))
    u = pattern(Q, 0.0 if A is None else A).ravel()
    u = u + free @ (kick * rng.normal(size=free.shape[1]))

    def gradient(x):
        return -energy_forces(cell, ref + x.reshape(12, 3), strength)[1].ravel()

    H = None
    for iteration in range(40):
        g = free.T @ gradient(u)
        if H is not None and np.max(abs(g)) < 1e-9:
            break
        if iteration < 4:
            H = np.array([free.T @ (gradient(u + 1e-3 * v) - gradient(u - 1e-3 * v))
                          / 2e-3 for v in free.T])
            H = (H + H.T) / 2
        u = u - free @ np.linalg.solve(H, g)
    assert np.max(abs(free.T @ gradient(u))) < 1e-8
    u = u.reshape(12, 3)
    P = charges @ u / abs(np.linalg.det(cell)) * TO_UC
    return P, u, H, free


P_Q, u_Q, H_Q, free_Q = relax(Q0, kick=0.01)
lowest = np.linalg.eigvalsh(H_Q)[0]
assert lowest > 0 and np.max(abs(P_Q)) < 1e-5
B = np.array([np.sum(u_Q * b) / 8 for b in breathing])
B_ratio = B / np.array([Q0[1] * Q0[2], Q0[2] * Q0[0], Q0[0] * Q0[1]])
assert np.min(abs(B)) > 1e-6
assert np.ptp(B_ratio) < 0.3 * abs(np.mean(B_ratio))
symmetric_part = sum(np.sum(u_Q * m) / 8 * m for m in [*mode, *breathing])
assert np.max(abs((u_Q - u_Q[0]) - symmetric_part)) < 1e-7

P_plus, u_plus, H_plus, _ = relax(Q0, A=A0)
P_minus = relax(Q0, A=-A0)[0]
assert abs(P_plus[2]) > 0.01 and np.max(abs(P_plus[:2])) < 1e-5
assert np.max(abs(P_plus + P_minus)) < 1e-5
P_shear = relax(Q0, shear=shear0)[0]
P_shear_flip = relax(Q0 * [-1, 1, 1], shear=shear0)[0]
P_shear_two = relax(Q0 * [1, 1, 0], shear=shear0)[0]
assert abs(P_shear[0]) > 1e-4 and np.max(abs(P_shear[1:])) < 1e-5
assert np.max(abs(P_shear + P_shear_flip)) < 1e-5
assert np.max(abs(P_shear_two)) < 1e-5

# Polar shift p: all oxygens move by p along z, Hf held; energies per HfO2
polar = np.zeros((12, 3))
polar[is_o, 2] = 1


def pair_gradient(Qx, A, p):
    u = pattern((Qx, 0, 0), A) + p * polar
    F = energy_forces(cubic, reference + u, strength)[1]
    return -np.array([np.sum(F * polar), np.sum(F * anti)]) / 4


def pair_stiffness(Qx, d=1e-3):
    K = np.array([(pair_gradient(Qx, 0, d) - pair_gradient(Qx, 0, -d)) / (2 * d),
                  (pair_gradient(Qx, d, 0) - pair_gradient(Qx, -d, 0)) / (2 * d)])
    assert abs(K[0, 1] - K[1, 0]) < 1e-3
    return (K + K.T) / 2


K0 = pair_stiffness(0.0)
d = 0.01
g3 = sum(i * j * pair_gradient(i * d, j * d, 0)[0]
         for i in (1, -1) for j in (1, -1)) / (4 * d * d)
assert abs(K0[0, 1]) < 1e-6 and abs(g3) > 0.1
Q_estimate = np.sqrt(K0[0, 0] * K0[1, 1]) / abs(g3)
scan = np.arange(0, 0.405, 0.01)
scan_low = np.array([np.linalg.eigvalsh(pair_stiffness(q))[0] for q in scan])
unstable = scan[scan_low < 0]
force_A = -pair_gradient(Q0[0], A0, 0)[0]
field_equivalent = abs(force_A) / charge_hf * 100

# Linear response and thermal fluctuation at the relaxed three-Q state
zcharge = np.zeros((12, 3))
zcharge[:, 2] = charges
c = free_Q.T @ zcharge.ravel()
response = c @ np.linalg.solve(H_Q, c)
chi = 4 * np.pi * COULOMB * response / a ** 3
P_field = response * 0.01 / a ** 3 * TO_UC
P_thermal = np.sqrt(KB * temperature * response / (a ** 3 * cube_edge ** 3)) * TO_UC

print(f"cubic edge a = {a:.2f} angstrom")
print(f"ionic charges Hf, O = {charge_hf:.1f}, {-charge_hf/2:.1f} e")
print(f"repulsion range = {rho:.2f} angstrom")
print(f"repulsion strength = {strength:.1f} eV")
print("held Q_x, Q_y, Q_z =", np.round(Q0, 3), "angstrom")
print(f"operations in cubic cell = {len(operations)}")
print(f"distinct actions on the three Q = {len(actions)}")
for name, group in groups.items():
    print(f"{name}: order {len(group)}, inversion {has_inversion(group)}, "
          f"polar directions {np.trace(polar_projector(group)):.0f}")
print(f"three Q and A: order {len(group_A)}, polar directions "
      f"{np.trace(polar_projector(group_A)):.0f} (z)")
print(f"invariant displacement dimension = {invariant_dim:.0f}")
print(f"largest |P| component, three Q only = {np.max(abs(P_Q)):.1e} uC/cm2")
print(f"lowest free stiffness, three Q = {lowest:.3f} eV/angstrom^2")
print("secondary B_x, B_y, B_z =", np.round(B, 6), "angstrom")
print("B_x/(Q_y Q_z) and cyclic =", np.round(B_ratio, 3), "1/angstrom")
print(f"added antipolar A = {A0:.3f} angstrom")
print(f"P_z with +A = {P_plus[2]:.4f} uC/cm2")
print(f"P_z with -A = {P_minus[2]:.4f} uC/cm2")
print(f"lowest free stiffness with A held = "
      f"{np.linalg.eigvalsh(H_plus)[0]:.3f} eV/angstrom^2")
print(f"trilinear g per HfO2 = {g3:.3f} eV/angstrom^3")
print(f"polar stiffness K_p per HfO2 = {K0[0,0]:.3f} eV/angstrom^2")
print(f"antipolar stiffness K_A per HfO2 = {K0[1,1]:.3f} eV/angstrom^2")
print(f"leading-order critical Q_x = {Q_estimate:.3f} angstrom")
for q in (0.0, 0.1, 0.2, 0.3):
    low = scan_low[int(round(q / 0.01))]
    print(f"lowest p-A stiffness at Q_x {q:.1f} angstrom = {low:.3f} eV/angstrom^2")
if len(unstable):
    print(f"first p-A instability on 0.01 grid, Q_x = {unstable[0]:.2f} angstrom")
else:
    print(f"no p-A instability on grid up to {scan[-1]:.2f} angstrom")
print(f"polar force from Q_x and A per HfO2 = {force_A:.4f} eV/angstrom")
print(f"equivalent field = {field_equivalent:.2f} MV/cm")
print(f"rough breakdown field, input = {breakdown_rough:.1f} MV/cm")
print(f"equivalent/breakdown field = {field_equivalent/breakdown_rough:.2f}")
print(f"imposed tensor shear eta_yz = {shear0:.4f}")
print(f"P_x with shear, three Q = {P_shear[0]:.5f} uC/cm2")
print(f"P_x with shear, Q_x reversed = {P_shear_flip[0]:.5f} uC/cm2")
print(f"largest |P| with shear, Q_z=0 = {np.max(abs(P_shear_two)):.1e} uC/cm2")
print(f"rough Hf Born charge, input = {born_rough:.1f} e")
print(f"P_z with +A, Born-charge scale = "
      f"{P_plus[2]*born_rough/charge_hf:.4f} uC/cm2")
print(f"ionic susceptibility zz = {chi:.2f}")
print(f"P_z from 1 MV/cm, three Q = {P_field:.4f} uC/cm2")
print(f"classical thermal rms P_z, 10 nm cube, {temperature:.0f} K = {P_thermal:.4f} uC/cm2")
print(f"polarization quantum e/a^2 = {TO_UC/a**2:.2f} uC/cm2")
print("finished without a failed check")
```

Output:

```
cubic edge a = 5.10 angstrom
ionic charges Hf, O = 2.4, -1.2 e
repulsion range = 0.30 angstrom
repulsion strength = 1255.6 eV
held Q_x, Q_y, Q_z = [0.08 0.06 0.04] angstrom
operations in cubic cell = 192
distinct actions on the three Q = 48
one Q: order 32, inversion True, polar directions 0
two unequal Q: order 8, inversion True, polar directions 0
three equal Q: order 24, inversion False, polar directions 0
three unequal Q: order 4, inversion False, polar directions 0
three Q and A: order 2, polar directions 1 (z)
invariant displacement dimension = 6
largest |P| component, three Q only = 1.3e-10 uC/cm2
lowest free stiffness, three Q = 2.033 eV/angstrom^2
secondary B_x, B_y, B_z = [0.001658 0.002221 0.003341] angstrom
B_x/(Q_y Q_z) and cyclic = [0.691 0.694 0.696] 1/angstrom
added antipolar A = 0.050 angstrom
P_z with +A = -1.9222 uC/cm2
P_z with -A = 1.9222 uC/cm2
lowest free stiffness with A held = 1.532 eV/angstrom^2
trilinear g per HfO2 = -28.808 eV/angstrom^3
polar stiffness K_p per HfO2 = 6.814 eV/angstrom^2
antipolar stiffness K_A per HfO2 = 5.176 eV/angstrom^2
leading-order critical Q_x = 0.206 angstrom
lowest p-A stiffness at Q_x 0.0 angstrom = 5.176 eV/angstrom^2
lowest p-A stiffness at Q_x 0.1 angstrom = 3.395 eV/angstrom^2
lowest p-A stiffness at Q_x 0.2 angstrom = 1.621 eV/angstrom^2
lowest p-A stiffness at Q_x 0.3 angstrom = 0.323 eV/angstrom^2
first p-A instability on 0.01 grid, Q_x = 0.34 angstrom
polar force from Q_x and A per HfO2 = 0.1161 eV/angstrom
equivalent field = 4.84 MV/cm
rough breakdown field, input = 5.0 MV/cm
equivalent/breakdown field = 0.97
imposed tensor shear eta_yz = 0.0050
P_x with shear, three Q = -0.02098 uC/cm2
P_x with shear, Q_x reversed = 0.02098 uC/cm2
largest |P| with shear, Q_z=0 = 2.9e-10 uC/cm2
rough Hf Born charge, input = 5.0 e
P_z with +A, Born-charge scale = -4.0046 uC/cm2
ionic susceptibility zz = 5.55
P_z from 1 MV/cm, three Q = 0.4918 uC/cm2
classical thermal rms P_z, 10 nm cube, 300 K = 0.0451 uC/cm2
polarization quantum e/a^2 = 61.60 uC/cm2
finished without a failed check
```
